# Band-filling correction for a shallow donor supercell: verification in Python

```python
"""Band-filling correction of a shallow-donor supercell.

Result under test (Hartree atomic units):
  dE_bf = - sum_k p_k * max(e_k - edge, 0),   p_k = weight * occupation
  E_tot + dE_bf + alpha/(2 eps L) = E_self - U_e - B
E_tot : energy of the neutral donor cell, edge : aligned host band minimum,
alpha : cubic point-charge lattice constant, E_self : isolated core energy,
U_e   : electrostatic energy of the non-uniform electron density,
B     : sum_k p_k * max(edge - e_k, 0), states below the edge.
Model: one electron of mass m in a medium eps, Gaussian donor core of width
sigma, Hartree mean field, zero mean potential in every cell, host minimum 0.
"""
from collections import Counter
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
MASS, EPS, SIGMA = 0.25, 10.0, 3.0
GRID = 24
SECOND_MOMENT = 3 * SIGMA**2
E_SELF = 1 / (2 * np.sqrt(np.pi) * SIGMA * EPS)

freq = np.rint(np.fft.fftfreq(GRID) * GRID).astype(int)
FX, FY, FZ = np.meshgrid(freq, freq, freq, indexing="ij")
F2 = (FX**2 + FY**2 + FZ**2).astype(float)
FAR_SIGN = 1 - 2 * ((FX + FY + FZ) % 2)


def coulomb(n2, length):
    """Fourier coefficients 4 pi/(eps Omega G^2), zero at G = 0."""
    g2 = (2 * np.pi / length)**2 * n2
    safe = np.where(n2 > 0, g2, 1.0)
    return np.where(n2 > 0, 4 * np.pi / (EPS * length**3 * safe), 0.0)


def point_lattice(position):
    """Ewald potential of unit charges plus background, unit cube.
    At the origin the charge's own 1/r is left out."""
    eta = 2.0
    r = np.arange(-4, 5)
    n = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    dist = np.linalg.norm(n + position, axis=1)
    dist = dist[dist > 1e-12]
    value = np.sum(erfc(eta * dist) / dist) - np.pi / eta**2
    n = n[np.any(n != 0, axis=1)]
    g2 = 4 * np.pi**2 * np.sum(n**2, axis=1)
    phase = np.cos(2 * np.pi * n @ position)
    value += np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)) * phase)
    if np.allclose(position, 0):
        value -= 2 * eta / np.sqrt(np.pi)
    return value


ALPHA = -point_lattice(np.zeros(3))
POINT_FAR = point_lattice(np.full(3, 0.5))


def ionised_cell(length):
    """Direct G sums: core energy and electron potential at the far corner."""
    top = int(np.ceil(7 * length / (2 * np.pi * SIGMA)))
    r = np.arange(-top, top + 1)
    x, y, z = np.meshgrid(r, r, r, indexing="ij", sparse=True)
    n2 = (x**2 + y**2 + z**2).astype(float)
    kernel = coulomb(n2, length)
    shape = np.exp(-0.5 * (2 * np.pi * SIGMA / length)**2 * n2)
    sign = 1 - 2 * ((x + y + z) % 2)
    return 0.5 * np.sum(kernel * shape**2), -np.sum(kernel * shape * sign)


def mesh_stars(div):
    """Monkhorst-Pack mesh reduced by cubic symmetry."""
    line = [abs(2 * r - div - 1) for r in range(1, div + 1)]
    count = Counter(tuple(sorted((a, b, c)))
                    for a in line for b in line for c in line)
    stars = sorted(count)
    points = np.array(stars) / (2 * div)
    return points, np.array([count[s] for s in stars]) / div**3


def symmetrise(a):
    for axis in range(3):
        a = 0.5 * (a + np.roll(np.flip(a, axis), 1, axis))
    perms = [(0, 1, 2), (0, 2, 1), (1, 0, 2), (1, 2, 0), (2, 0, 1), (2, 1, 0)]
    return sum(a.transpose(p) for p in perms) / 6


def aufbau(energies, weights):
    filled, left = np.zeros(len(weights)), 1.0
    for i in np.argsort(energies):
        filled[i] = min(2 * weights[i], left)
        left -= filled[i]
    return filled


def donor_cell(length, div, cut=16, fixed=None):
    """Self-consistent donor cell; fixed = prescribed electrons per star."""
    points, weights = mesh_stars(div)
    keep = F2 <= cut
    basis = np.stack([FX[keep], FY[keep], FZ[keep]], axis=1)
    diff = (basis[:, None, :] - basis[None, :, :]) % GRID
    diff = (diff[..., 0], diff[..., 1], diff[..., 2])
    kernel = coulomb(F2, length)
    core = -kernel * np.exp(-0.5 * (2 * np.pi * SIGMA / length)**2 * F2)
    density = np.zeros_like(F2)
    for _ in range(60):
        potential = (core + kernel * density)[diff]
        levels, second, kinetic, clouds = [], [], [], []
        for k in points:
            t = (2 * np.pi / length)**2 * np.sum((basis + k)**2, 1) / (2 * MASS)
            e, c = eigh(potential + np.diag(t), subset_by_index=[0, 1])
            wave = np.zeros((GRID,) * 3, complex)
            wave[keep] = c[:, 0]
            clouds.append(np.abs(np.fft.ifftn(wave) * GRID**3)**2)
            levels.append(e[0])
            second.append(e[1])
            kinetic.append(np.sum(t * c[:, 0]**2))
        levels = np.array(levels)
        p = aufbau(levels, weights) if fixed is None else fixed
        cloud = symmetrise(sum(a * b for a, b in zip(p, clouds)))
        new = np.fft.fftn(cloud).real / GRID**3
        change = np.max(np.abs(new - density))
        density = new
        if change < 1e-11:
            break
    assert change < 1e-11
    assert min(second) > np.max(levels[p > 1e-12])
    hartree = 0.5 * np.sum(kernel * density**2)
    electronic = np.dot(p, kinetic) + np.sum(core * density) + hartree
    return dict(e=levels, p=p, w=weights, U=hartree, electronic=electronic,
                far=np.sum(kernel * density * FAR_SIGN))


def filling(run, edge):
    return -np.sum(run["p"] * np.maximum(run["e"] - edge, 0))


def analyse(length, div, cut=16):
    run = donor_cell(length, div, cut)
    e_ion, far = ionised_cell(length)
    edge = far + POINT_FAR / (EPS * length)
    run.update(edge=edge, raw_edge=far, E_ion=e_ion)
    run["total"] = e_ion + run["electronic"] - E_SELF
    run["bf"] = filling(run, edge)
    run["corr"] = run["total"] + run["bf"]
    run["final"] = run["corr"] + ALPHA / (2 * EPS * length)
    run["below"] = np.sum(run["p"] * np.maximum(edge - run["e"], 0))
    # Total energy from expectation values against the derived final result.
    assert abs(run["final"] + run["U"] + run["below"]) < 2e-9
    # Alignment and ionised-cell energy against their closed forms.
    shift = 2 * np.pi * SECOND_MOMENT / (3 * EPS * length**3)
    assert abs(edge + shift) < 1e-9
    closed = E_SELF - ALPHA / (2 * EPS * length) + shift
    assert abs(e_ion - closed) < 1e-9
    return run


print(f"mass {MASS} m_e, eps {EPS}, core width {SIGMA} bohr")
print(f"core second moment Q = {SECOND_MOMENT:.1f} bohr^2")
print(f"effective Bohr radius = {EPS / MASS:.1f} bohr")
print(f"hydrogenic binding m/(2 eps^2) = {MASS / (2 * EPS**2):.6f} Ha")
print(f"alpha = {ALPHA:.6f}, far-corner point constant = {POINT_FAR:.6f}")
print(f"isolated core energy E_self = {E_SELF:.7f} Ha")

L0 = 30.0
runs = {q: analyse(L0, q) for q in (1, 2, 3, 4)}
main = runs[4]
print(f"L = {L0:.0f} bohr: aligned edge = {main['edge']:.7f} Ha")
print(f"  ionised cell E_ion - E_self = {main['E_ion'] - E_SELF:.7f} Ha")
print(f"  image term alpha/(2 eps L) = {ALPHA / (2 * EPS * L0):.7f} Ha")
print("Mesh table, L = 30 bohr, energies in Ha, E_self subtracted")
print("  div   E_tot       dE_bf       E_corr      E_corr+image")
for q, r in runs.items():
    print(f"  {q}  {r['total']:11.7f} {r['bf']:11.7f} "
          f"{r['corr']:11.7f} {r['final']:12.8f}")
raw_spread = np.ptp([r["total"] for r in runs.values()])
cor_spread = np.ptp([r["corr"] for r in runs.values()])
assert raw_spread > 1e-2 and cor_spread < 1e-5
print(f"spread over meshes: raw {raw_spread:.7f}, corrected {cor_spread:.2e} Ha")
print("Stars of the 4-division mesh: weight, occupation, e (Ha), term (Ha)")
for w, p, e in zip(main["w"], main["p"], main["e"]):
    term = -p * max(e - main["edge"], 0)
    print(f"  {w:.4f} {p / w:.3f} {e:.7f} {term:.7f}")
print(f"main dE_bf = {main['bf']:.7f} Ha = {main['bf'] * HARTREE_EV:.4f} eV")
print(f"U_e (L = 30, 4 divisions) = {main['U']:.3e} Ha")

# Alternative alignments.
raw_bf = filling(main, main["raw_edge"])
neutral_edge = main["edge"] + main["far"]
neutral_bf = filling(main, neutral_edge)
print(f"raw far potential as edge: {main['raw_edge']:.7f} Ha, "
      f"dE_bf {raw_bf:.7f} Ha")
print(f"  change of dE_bf = {raw_bf - main['bf']:.7f} Ha")
print(f"neutral-cell edge: {neutral_edge:.7f} Ha, dE_bf {neutral_bf:.7f} Ha")

# Basis convergence.
large_basis = analyse(L0, 4, cut=25)
basis_change = abs(large_basis["total"] - main["total"])
assert basis_change < 5e-6
print(f"basis change of E_tot = {basis_change:.2e} Ha")

print("Size table, 4 divisions, energies in Ha, E_self subtracted")
print("  L(bohr)  E_tot      dE_bf      E_corr     E_corr+image")
for length in (24.0, 30.0, 40.0, 60.0):
    r = main if length == L0 else analyse(length, 4)
    assert r["below"] == 0 and abs(r["final"]) < 2e-5
    print(f"  {length:4.0f} {r['total']:11.7f} {r['bf']:11.7f} "
          f"{r['corr']:11.7f} {r['final']:12.8f}")

# Parabolic filling law from an explicit dense mesh.
div = 40
line = (2 * np.arange(1, div + 1) - div - 1) / (2 * div)
kx, ky, kz = np.meshgrid(line, line, line, indexing="ij", sparse=True)
band = np.sort((2 * np.pi**2 * (kx**2 + ky**2 + kz**2)).ravel())
dense = np.mean(band[:div**3 // 2])
law = 0.3 * (3 * np.pi**2)**(2 / 3)
assert abs(dense / law - 1) < 2e-3
print(f"filling prefactor: dense mesh {dense:.4f}, formula {law:.4f}")
print(f"  dense-mesh filling energy at L = 30: {law / (MASS * L0**2):.7f} Ha")

# Large cell: an occupied state below the edge, and the occupation integral.
big = analyse(160.0, 3)
assert big["below"] > 1e-7
nodes, gauss = np.polynomial.legendre.leggauss(4)
integral = 0.0
for x, g in zip(nodes, gauss):
    lam = 0.5 * (x + 1)
    part = donor_cell(160.0, 3, fixed=lam * big["p"])
    integral += 0.5 * g * np.dot(big["p"], part["e"])
endpoint = np.dot(big["p"], big["e"])
assert abs(integral - big["electronic"]) < 1e-9
assert abs(endpoint - big["electronic"]) > 1e-7
print("L = 160 bohr, 3 divisions:")
print(f"  edge {big['edge']:.3e} Ha, lowest level {big['e'].min():.3e} Ha")
print(f"  dE_bf {big['bf']:.7f} Ha, B {big['below']:.3e} Ha, "
      f"U_e {big['U']:.3e} Ha")
print(f"  E_corr+image - E_self = {big['final']:.3e} Ha")
print(f"  E_tot - E_ion = {big['electronic']:.9f} Ha")
print(f"  occupation integral = {integral:.9f} Ha")
print(f"  final-eigenvalue sum = {endpoint:.9f} Ha")
print("tests ok")
```

It prints:

```
mass 0.25 m_e, eps 10.0, core width 3.0 bohr
core second moment Q = 27.0 bohr^2
effective Bohr radius = 40.0 bohr
hydrogenic binding m/(2 eps^2) = 0.001250 Ha
alpha = 2.837297, far-corner point constant = -0.801936
isolated core energy E_self = 0.0094032 Ha
L = 30 bohr: aligned edge = -0.0002094 Ha
  ionised cell E_ion - E_self = -0.0045194 Ha
  image term alpha/(2 eps L) = 0.0047288 Ha
Mesh table, L = 30 bohr, energies in Ha, E_self subtracted
  div   E_tot       dE_bf       E_corr      E_corr+image
  1   -0.0045832  -0.0001470  -0.0047302  -0.00000137
  2    0.0118465  -0.0165778  -0.0047313  -0.00000243
  3    0.0091144  -0.0138458  -0.0047314  -0.00000257
  4    0.0077329  -0.0124642  -0.0047314  -0.00000254
spread over meshes: raw 0.0164297, corrected 1.20e-06 Ha
Stars of the 4-division mesh: weight, occupation, e (Ha), term (Ha)
  0.1250 2.000 0.0040470 -0.0010641
  0.3750 2.000 0.0149907 -0.0114001
  0.3750 0.000 0.0259326 -0.0000000
  0.1250 0.000 0.0368722 -0.0000000
main dE_bf = -0.0124642 Ha = -0.3392 eV
U_e (L = 30, 4 divisions) = 2.543e-06 Ha
raw far potential as edge: 0.0024637 Ha, dE_bf -0.0097911 Ha
  change of dE_bf = 0.0026731 Ha
neutral-cell edge: -0.0003561 Ha, dE_bf -0.0126110 Ha
basis change of E_tot = 5.07e-10 Ha
Size table, 4 divisions, energies in Ha, E_self subtracted
  L(bohr)  E_tot      dE_bf      E_corr     E_corr+image
    24   0.0137100  -0.0196226  -0.0059126  -0.00000157
    30   0.0077329  -0.0124642  -0.0047314  -0.00000254
    40   0.0033739  -0.0069248  -0.0035509  -0.00000428
    60   0.0006128  -0.0029853  -0.0023725  -0.00000811
filling prefactor: dense mesh 2.8713, formula 2.8712
  dense-mesh filling energy at L = 30: 0.0127610 Ha
L = 160 bohr, 3 divisions:
  edge -1.381e-06 Ha, lowest level -1.112e-04 Ha
  dE_bf -0.0003340 Ha, B 8.138e-06 Ha, U_e 3.965e-05 Ha
  E_corr+image - E_self = -4.779e-05 Ha
  E_tot - E_ion = 0.000284788 Ha
  occupation integral = 0.000284788 Ha
  final-eigenvalue sum = 0.000324441 Ha
tests ok
```
